\section*{Ellipsoidal statistical model: Prandtl number, positivity and H-theorem}

\subsection*{Statement}

Let $f(\mathbf x,\mathbf v,t)\ge 0$ be the mass density of a gas in phase space, with $\int f\,d\mathbf v=\rho>0$, mean velocity $\mathbf u$ and peculiar velocity $\mathbf c=\mathbf v-\mathbf u$. With $R=k_B/m$ for molecules of mass $m$, define
\begin{equation}
P_{ij}=\int c_ic_jf\,d\mathbf v,\quad p=\tfrac13P_{kk}=\rho RT,\quad \sigma_{ij}=P_{ij}-p\,\delta_{ij},\quad q_i=\tfrac12\int c^2c_if\,d\mathbf v .
\label{defs}
\end{equation}
Repeated indices are summed unless a sum is written out. There is no body force, and $f$ decays fast enough for all integrals used below to exist. The ellipsoidal statistical model is
\begin{equation}
\partial_tf+\mathbf v\cdot\nabla f=\nu(G-f),\qquad
G=\frac{\rho}{\sqrt{(2\pi)^3\det\mathcal T}}\exp\!\left(-\tfrac12\,\mathbf c^{\mathsf T}\mathcal T^{-1}\mathbf c\right),
\label{model}
\end{equation}
\begin{equation}
\mathcal T_{ij}=(1-b)RT\,\delta_{ij}+b\,\Lambda_{ij},\qquad \Lambda_{ij}=P_{ij}/\rho ,
\label{cov}
\end{equation}
where the rate $\nu>0$ depends on $\rho$ and $T$, and $b$ is a constant. For $-\tfrac12\le b<1$ the following hold.
\begin{enumerate}
\item Collisions damp the stress $\sigma_{ij}$ at the rate $\nu(1-b)$ and the heat flux $q_i$ at the rate $\nu$.
\item To first order in the gradients,
\begin{equation}
\mu=\frac{p}{\nu(1-b)},\qquad \kappa=\frac{c_p\,p}{\nu},\qquad \mathrm{Pr}=\frac{c_p\,\mu}{\kappa}=\frac1{1-b}.
\label{main}
\end{equation}
\item The covariance $\mathcal T$ is positive definite, and $\int\nu(G-f)\ln f\,d\mathbf v\le0$, with equality for a Maxwellian and for no other $f$.
\end{enumerate}
The end value $b=-\tfrac12$ gives $\mathrm{Pr}=\tfrac23$. The problems below prove these statements, add internal energy, and apply the result to a model of CO$_2$.

\subsection*{Problem 1. Relaxation rates}

Show that the collision term conserves mass, momentum and energy, and that in a spatially uniform gas
\begin{equation}
\frac{d\sigma_{ij}}{dt}=-\nu(1-b)\,\sigma_{ij},\qquad \frac{dq_i}{dt}=-\nu\,q_i .
\label{rates}
\end{equation}
Take $\mathcal T$ to be positive definite, which Problem 4 proves.

\textbf{Solution.} The Gaussian $G$ has mass density $\rho$, mean velocity $\mathbf u$ and second moment $\rho\mathcal T_{ij}$. The first two facts give conservation of mass and momentum. The trace of \eqref{cov} is
\begin{equation}
\mathcal T_{kk}=3(1-b)RT+3bRT=3RT ,
\end{equation}
so $G$ and $f$ also carry the same energy. Hence $\rho$, $\mathbf u$, $T$ and $\nu$ stay constant in a uniform gas. The second moment of the collision term is
\begin{equation}
\nu(\rho\mathcal T_{ij}-P_{ij})=\nu\left[(1-b)p\,\delta_{ij}+bP_{ij}-P_{ij}\right]=-\nu(1-b)\sigma_{ij}.
\label{stressmoment}
\end{equation}
For the heat flux, $G$ is even in $\mathbf c$, so its third moments vanish and the loss term $-\nu f$ leaves $-\nu q_i$. The parameter $b$ therefore changes the damping of the stress and leaves that of the heat flux unchanged.

\subsection*{Problem 2. Streaming of a local Maxwellian}

Let $f_0=\rho(2\pi RT)^{-3/2}\exp[-c^2/(2RT)]$ and $D=\partial_t+\mathbf v\cdot\nabla$. Show that, when the time derivatives are taken from the Euler equations,
\begin{equation}
D\ln f_0=\left(\frac{c^2}{2RT}-\frac52\right)c_k\,\partial_k\ln T+\frac{c_kc_l}{RT}\,S_{kl},
\label{stream}
\end{equation}
where $S_{kl}=\tfrac12(\partial_ku_l+\partial_lu_k)-\tfrac13\delta_{kl}\nabla\cdot\mathbf u$.

\textbf{Solution.} Differentiating the logarithm gives
\begin{equation}
D\ln f_0=D\ln\rho+\left(\frac{c^2}{2RT}-\frac32\right)D\ln T+\frac{c_k\,Du_k}{RT}.
\end{equation}
Write $D=d/dt+\mathbf c\cdot\nabla$, where $d/dt=\partial_t+\mathbf u\cdot\nabla$. The Euler equations of a gas with translational energy are
\begin{equation}
\frac{d\ln\rho}{dt}=-\nabla\cdot\mathbf u,\qquad
\frac{d\ln T}{dt}=-\frac23\nabla\cdot\mathbf u,\qquad
\frac{d\mathbf u}{dt}=-\frac{\nabla p}{\rho}.
\label{euler}
\end{equation}
Since $\nabla p/(\rho RT)=\nabla\ln\rho+\nabla\ln T$, the density gradients cancel, and the temperature gradient keeps the factor $c^2/(2RT)-\tfrac32-1$. The terms with velocity gradients are
\begin{equation}
-\nabla\cdot\mathbf u-\frac23\left(\frac{c^2}{2RT}-\frac32\right)\nabla\cdot\mathbf u+\frac{c_kc_l\,\partial_ku_l}{RT}
=\frac{c_kc_l}{RT}\left(\partial_ku_l-\frac13\delta_{kl}\nabla\cdot\mathbf u\right).
\end{equation}
The product $c_kc_l$ is symmetric, so it selects the symmetric part of the bracket, which is $S_{kl}$.

\subsection*{Problem 3. Viscosity, conductivity and Prandtl number}

Define $\mu$ and $\kappa$ by $\sigma_{ij}=-2\mu S_{ij}$ and $q_i=-\kappa\,\partial_iT$. Derive \eqref{main} for a gas with translational energy, for which $c_p=\tfrac52R$.

\textbf{Solution.} In the Chapman--Enskog expansion $f=f_0+f_1+\dots$, the Maxwellian $f_0$ carries the fields $\rho$, $\mathbf u$ and $T$ of $f$, and $f_1$ is of first order in the gradients. To that order \eqref{model} reads
\begin{equation}
f_0\,D\ln f_0=\nu(G-f).
\label{ce}
\end{equation}
Multiply by $c_ic_j$ and integrate. In \eqref{stream} the temperature term is odd in $\mathbf c$ and drops out. For the other term, the fourth moments of the Maxwellian are
\begin{equation}
\int c_ic_jc_kc_l\,f_0\,d\mathbf v=\rho(RT)^2(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).
\end{equation}
Because $S_{kk}=0$, the left side becomes $2pS_{ij}$. The right side is given by \eqref{stressmoment}, so
\begin{equation}
2pS_{ij}=-\nu(1-b)\sigma_{ij}\quad\Longrightarrow\quad\mu=\frac{p}{\nu(1-b)}.
\end{equation}
Now multiply \eqref{ce} by $\tfrac12c^2c_i$ and integrate. The term with $S_{kl}$ is odd and drops out. With the Maxwellian averages $\langle c^4\rangle=3\cdot5\,(RT)^2$ and $\langle c^6\rangle=3\cdot5\cdot7\,(RT)^3$, the left side is
\begin{equation}
\frac{\rho}{3}\left(\frac{\langle c^6\rangle}{4RT}-\frac54\langle c^4\rangle\right)\partial_i\ln T
=\frac{3\cdot5\,(7-5)}{3\cdot4}\,\rho(RT)^2\,\partial_i\ln T=\frac52\,pR\,\partial_iT .
\end{equation}
The right side is $-\nu q_i$. Hence $\kappa=\tfrac52Rp/\nu=c_pp/\nu$, and division gives $\mathrm{Pr}=c_p\mu/\kappa=1/(1-b)$. At $b=0$ the two rates coincide and $\mathrm{Pr}=1$.

\subsection*{Problem 4. Positivity of the covariance}

Show that $\mathcal T$ is positive definite for each admissible $f$ when $-\tfrac12\le b<1$, and that positivity fails for some $f$ when $b<-\tfrac12$ or $b>1$.

\textbf{Solution.} For a nonzero vector $\mathbf a$,
\begin{equation}
\rho\,\mathbf a^{\mathsf T}\Lambda\,\mathbf a=\int(\mathbf a\cdot\mathbf c)^2f\,d\mathbf v>0,
\end{equation}
because a density $f$ with positive mass cannot be concentrated on the plane $\mathbf a\cdot\mathbf c=0$. The eigenvalues $\lambda_1,\lambda_2,\lambda_3$ of $\Lambda$ are therefore positive, and their sum is $3RT$. The matrix $\mathcal T$ has the same eigenvectors. Its eigenvalues are
\begin{equation}
\tau_i=(1-b)\,\frac{\lambda_1+\lambda_2+\lambda_3}{3}+b\lambda_i=\sum_{j}w_{ij}\lambda_j,
\label{mix}
\end{equation}
\begin{equation}
w_{ii}=\frac{1+2b}{3},\qquad w_{ij}=\frac{1-b}{3}\quad(i\ne j).
\label{weights}
\end{equation}
For $-\tfrac12\le b<1$ the diagonal weights are nonnegative and the others are positive, so $\tau_i>0$. At the lower end the diagonal weight vanishes, and each $\tau_i$ is the mean of the other two eigenvalues of $\Lambda$.

For the converse, take Gaussian distributions $f$. Let $\lambda_1\to3RT$ while the other two eigenvalues tend to zero. Then $\tau_1\to(1+2b)RT$, which is negative for $b<-\tfrac12$. If instead $\lambda_1\to0$ at fixed $T$, then $\tau_1\to(1-b)RT$, which is negative for $b>1$. At $b=1$ the covariance stays positive, but by \eqref{rates} the stress does not relax, so this value is left out.

\subsection*{Problem 5. A determinant inequality}

Show that $\det\mathcal T\ge\det\Lambda$ for $-\tfrac12\le b<1$.

\textbf{Solution.} The weights \eqref{weights} are nonnegative. Each row and each column sums to
\begin{equation}
\frac{1+2b}{3}+2\,\frac{1-b}{3}=1 .
\end{equation}
The row sums allow Jensen's inequality for the concave logarithm to be applied to \eqref{mix}:
\begin{equation}
\ln\tau_i\ge\sum_jw_{ij}\ln\lambda_j .
\end{equation}
Summing over $i$ and using the column sums gives
\begin{equation}
\ln\det\mathcal T=\sum_i\ln\tau_i\ge\sum_j\ln\lambda_j=\ln\det\Lambda .
\label{det}
\end{equation}
This argument covers negative and positive $b$ together.

\subsection*{Problem 6. H-theorem}

Let $H[f]=\int f\ln f\,d\mathbf v$, with $f$ measured in a fixed unit. Show that for $-\tfrac12\le b<1$
\begin{equation}
\int(G-f)\ln f\,d\mathbf v\le H[G]-H[f]\le-\frac{\rho}{2}\ln\frac{\det\mathcal T}{\det\Lambda}\le0,
\label{hth}
\end{equation}
and find the distributions for which the left side vanishes.

\textbf{Solution.} The function $\varphi(x)=x\ln x-x$ is convex and has the derivative $\ln x$. A convex function lies above its tangent, so
\begin{equation}
(G-f)\ln f\le\varphi(G)-\varphi(f).
\end{equation}
Integration gives the first inequality, because $G$ and $f$ have equal mass.

For the second inequality, let $g$ be the Gaussian with density $\rho$, mean $\mathbf u$ and covariance $\Lambda$. Its logarithm is a quadratic polynomial in $\mathbf c$, and $f$ and $g$ share all moments up to second order. Thus $\int(f-g)\ln g\,d\mathbf v=0$, and
\begin{equation}
H[f]-H[g]=\int f\ln\frac fg\,d\mathbf v\ge0
\end{equation}
by Gibbs' inequality. A Gaussian with covariance $\Sigma$ has
\begin{equation}
H=\rho\ln\rho-\frac{\rho}{2}\ln\left[(2\pi e)^3\det\Sigma\right].
\label{hgauss}
\end{equation}
Hence $H[G]-H[f]\le H[G]-H[g]=-\tfrac12\rho\ln(\det\mathcal T/\det\Lambda)$. The last inequality in \eqref{hth} is \eqref{det}.

If the left side of \eqref{hth} vanishes, strict convexity of $\varphi$ requires $f=G$ almost everywhere. Then $\Lambda=\mathcal T$, and \eqref{cov} gives $(1-b)(\Lambda_{ij}-RT\delta_{ij})=0$. Since $b<1$, $f$ is a Maxwellian. Conversely, a Maxwellian has $\Lambda_{ij}=RT\delta_{ij}$, so $G=f$ and the left side is zero. Multiplying \eqref{model} by $1+\ln f$ and integrating gives the local balance
\begin{equation}
\partial_tH+\nabla\cdot\int\mathbf v f\ln f\,d\mathbf v=\nu\int(G-f)\ln f\,d\mathbf v\le0 .
\end{equation}

\subsection*{Problem 7. Molecules with internal energy}

Let the internal state be a vector $\mathbf y$ with $\delta$ components and energy $\tfrac12y^2$ per unit mass. Now $f=f(\mathbf x,\mathbf v,\mathbf y,t)$, and velocity moments include an integral over $\mathbf y$. The internal temperature is defined by $\langle y^2\rangle=\delta RT_{\rm int}$. Take as a premise that collisions exchange no energy between translation and internal motion, and use the target
\begin{equation}
G_{\rm int}=G\,(2\pi RT_{\rm int})^{-\delta/2}\exp\!\left(-\frac{y^2}{2RT_{\rm int}}\right).
\label{gint}
\end{equation}
Show that $\mathrm{Pr}=1/(1-b)$ and the H-theorem persist, where transport is evaluated for $T_{\rm int}=T$ throughout the gas and $c_p=\tfrac12(5+\delta)R$.

\textbf{Solution.} The velocity moments of the target are unchanged, so $\mu$ keeps its value. The mean internal energy is conserved by collisions. To lowest order it is carried along with the flow, $dT_{\rm int}/dt=0$. When $T_{\rm int}=T$ as fields, the internal factor therefore adds to \eqref{stream} the term
\begin{equation}
\left(\frac{y^2}{2RT}-\frac{\delta}{2}\right)c_k\,\partial_k\ln T .
\end{equation}
This term averages to zero over $\mathbf y$, so the translational heat flux is as before. The internal heat flux is $q_i^{\rm int}=\tfrac12\int y^2c_if\,d\mathbf v\,d\mathbf y$. The corresponding moment of \eqref{ce}, with $\langle y^4\rangle=\delta(\delta+2)(RT)^2$, is
\begin{equation}
-\nu q_i^{\rm int}=p\left[\frac{\delta(\delta+2)}4-\frac{\delta^2}{4}\right]R\,\partial_iT=\frac{\delta}{2}\,pR\,\partial_iT .
\label{qint}
\end{equation}
The translational bracket of \eqref{stream} does not contribute here, because $\langle c_ic_k(c^2/(2RT)-\tfrac52)\rangle=0$. Adding the two fluxes gives $\kappa=\tfrac12(5+\delta)Rp/\nu=c_pp/\nu$, and the ratio $c_p\mu/\kappa$ is again $1/(1-b)$.

For the H-theorem, replace $g$ in Problem 6 by $g$ times the internal Gaussian of \eqref{gint}. Its logarithm is quadratic in $\mathbf c$ and $\mathbf y$, and it contains $\mathbf y$ through $y^2$, whose mean it shares with $f$. Gibbs' inequality applies as before. The internal factors of the target and of the comparison function are equal, so the bound \eqref{hth} is unchanged.

\subsection*{Problem 8. Model of CO$_2$ with a prescribed Prandtl number}

Represent CO$_2$ in a vacuum chamber by the model of Problem 7 with molecular mass 44.01 amu, pressure 10 Pa and prescribed $\mathrm{Pr}=$ 0.77. Assume $\delta=$ 2 and a viscosity of 1.5 × 10⁻⁵ Pa s. A uniform gas is prepared with a Gaussian velocity distribution whose directional temperatures $\lambda_i/R$ are 500 K along one axis and 200 K along the other two, with $T_{\rm int}=T$ and a Gaussian internal factor. Find $b$, the two relaxation rates, the conductivity, the initial target covariance and the initial decay of $H$.

\textbf{Solution.} Inverting \eqref{main} gives
\begin{equation}
b=1-\frac1{\mathrm{Pr}},\qquad \nu=\frac{p\,\mathrm{Pr}}{\mu},\qquad \nu(1-b)=\frac p\mu .
\end{equation}
Hence $b=$ −0.299, which lies between $-\tfrac12$ and 0, so positivity and the H-theorem hold. The heat flux relaxes at $\nu=$ 5.13 × 10⁵ s$^{-1}$ and the stress at 6.67 × 10⁵ s$^{-1}$. In a uniform gas, after 2 × 10⁻⁶ s, a fraction 0.264 of an initial stress remains, and a fraction 0.358 of an initial heat flux.

The model heat capacity is $c_p=\tfrac72R=$ 661 J/(kg K), and $\kappa=c_pp/\nu=$ 0.0129 W/(m K). With $b=0$ and the same viscosity, the conductivity would be $c_p\mu=$ 0.00992 W/(m K), smaller by the factor $\mathrm{Pr}$.

The mean of the directional temperatures is $T=$ 300 K. Equation \eqref{cov} then gives target temperatures $\tau_i/R$ of 240 K along the hot axis and 330 K along the other two. Since $b<0$, the target reverses the order of the directional temperatures.

The prepared $f$ is itself Gaussian, so $\ln f$ is quadratic and
\begin{equation}
-\frac1{\rho\nu}\frac{dH}{dt}=\frac12\left(\sum_i\frac{\tau_i}{\lambda_i}-3\right).
\label{decay}
\end{equation}
The right side equals 0.390. The lower bound from \eqref{hth}, $\tfrac12\ln(\det\mathcal T/\det\Lambda)$, equals 0.134. Both are positive and the decay exceeds the bound, as the H-theorem requires.